# Gate Permittivity and Mobility in a Two-Dimensional Channel: a numerical check

```python
"""
RESULT UNDER TEST
A larger ionic permittivity of a gate oxide weakens impurity scattering in a
2D channel but adds remote-phonon scattering. In the soft-mode limit the
total scattering strength at wavevector q is
    [Ni*W0**2 + kT*(Winf - W0)] / 2,
so the larger permittivity helps only at sufficient impurity density Ni.

SYMBOLS
W0, Winf : screened interaction (eV nm^2) with ions following / ions frozen
K0, Kinf : corresponding total dielectric functions of the layered system
q        : wavevector transfer (1/nm);  kT : thermal energy (eV)
An oxide is (static permittivity, electronic permittivity, TO energy in eV).
Internal units: eV, nm, s. Sheet densities are in 1/nm^2 (=1e14/cm^2).
The channel and oxide parameters are rough round model inputs.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

HBAR = const.hbar / const.e
KB = const.k / const.e
COULOMB = const.e / (2 * const.epsilon_0) * 1e9       # e^2/(2 eps0), eV nm
MASS, DEGENERACY, R0 = 0.20, 2, 3.0
DENSITY = 0.05
H2M = const.hbar**2 / (MASS * const.m_e * const.e) * 1e18
DOS = DEGENERACY / (2 * np.pi * H2M)
FERMI_ENERGY = DENSITY / DOS
KF = np.sqrt(4 * np.pi * DENSITY / DEGENERACY)
ROOM, COLD = 300.0, 100.0
CLEAN, MIDDLE, DIRTY = 0.005, 0.02, 0.03
BASIS = 5
OXIDES = {"SiO2-like": (4.0, 2.5, 0.060),
          "Al2O3-like": (10.0, 3.0, 0.050),
          "HfO2-like": (22.0, 5.0, 0.012)}
LOW, HIGH = OXIDES["SiO2-like"], OXIDES["HfO2-like"]


def gauss(a, b, number):
    x, w = np.polynomial.legendre.leggauss(number)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def chemical_potential(T):
    return KB * T * np.log(np.expm1(DENSITY / (DOS * KB * T)))


def fermi(energy, T):
    return expit((chemical_potential(T) - energy) / (KB * T))


def polarizability(q, T):
    """Static polarizability of the carriers at finite temperature."""
    q = np.asarray(q, dtype=float)
    u, w = gauss(0, 1, 80)
    edge = H2M * q[..., None]**2 / 8
    f = fermi(edge * (1 - u**2), T)
    loss = np.sum(w * 2 * u**2 * edge * f * (1 - f) / (KB * T), axis=-1)
    return DOS * (fermi(0.0, T) - loss)


def layered_response(oxide, q, T, gap=0.0, screening=1.0):
    """Return K0, Kinf and the interface phonon energy."""
    static, electronic, transverse = oxide
    carrier = screening * COULOMB * polarizability(q, T) / q
    t = np.tanh(q * gap)

    def total(eps):
        below = (eps + t) / (1 + eps * t)
        return (below + 1) / 2 + R0 * q + carrier

    load = 1 + 2 * R0 * q + 2 * carrier
    b = (load + t) / (1 + load * t)
    phonon = transverse * np.sqrt((static + b) / (electronic + b))
    return total(static), total(electronic), phonon


def transport_grid(T):
    top = max(chemical_potential(T), 0) + 28 * KB * T
    q, wq = gauss(0, np.sqrt(8 * top / H2M), 160)
    k, wk = gauss(0, np.sqrt(2 * top / H2M), 120)
    return q, wq, k, wk


def collision_matrix(strength, transfer, T):
    """Golden-rule collision matrix in functions hbar*kx*(E/5kT)^m."""
    q, wq, k, wk = transport_grid(T)
    along = (transfer / (H2M * q) - q / 2)[:, None]
    energy = H2M * (along**2 + k[None, :]**2) / 2
    final = energy + np.broadcast_to(transfer, q.shape)[:, None]
    weight = (wq * strength)[:, None] * (2 * wk)[None, :]
    weight = weight * fermi(energy, T) * (1 - fermi(final, T))
    x, y = energy / (5 * KB * T), final / (5 * KB * T)
    parallel = np.array([(along + q[:, None]) * y**m - along * x**m
                         for m in range(BASIS)])
    normal = np.array([k[None, :] * (y**m - x**m) for m in range(BASIS)])
    matrix = np.empty((BASIS, BASIS))
    for m in range(BASIS):
        for n in range(BASIS):
            matrix[m, n] = np.sum(weight * (parallel[m] * parallel[n]
                                            + normal[m] * normal[n]))
    return DEGENERACY * HBAR / (8 * np.pi**2 * H2M * KB * T) * matrix


def phonon_coupling(oxide, q, T, gap=0.0, screening=1.0):
    k0, kinf, phonon = layered_response(oxide, q, T, gap, screening)
    return COULOMB / q * phonon / 2 * (1 / kinf - 1 / k0), phonon


@lru_cache(maxsize=None)
def channels(oxide, T=ROOM, gap=0.0, phonon_screening=1.0):
    """Impurity matrix per unit density, and phonon matrix."""
    q = transport_grid(T)[0]
    k0 = layered_response(oxide, q, T, gap)[0]
    impurity = collision_matrix((COULOMB / (q * k0))**2 / 2, 0 * q, T)
    coupling, phonon = phonon_coupling(oxide, q, T, gap, phonon_screening)
    remote = collision_matrix(coupling / np.expm1(phonon / (KB * T)),
                              phonon, T)
    return impurity, remote


@lru_cache(maxsize=None)
def drive_vector(T):
    e, w = gauss(0, max(chemical_potential(T), 0) + 30 * KB * T, 160)
    f = fermi(e, T)
    return np.array([DOS * np.sum(w * e * (e / (5 * KB * T))**m
                                 * f * (1 - f) / (KB * T))
                     for m in range(BASIS)])


def invert_mobility(matrix, T, size=BASIS):
    x = drive_vector(T)[:size]
    return x @ np.linalg.solve(matrix[:size, :size], x) / DENSITY * 1e-14


def mobility(oxide, impurities, T=ROOM, size=BASIS, gap=0.0, screen=1.0):
    impurity, remote = channels(oxide, T, gap, screen)
    return invert_mobility(impurities * impurity + remote, T, size)


def crossover(first, second, T=ROOM, size=BASIS, gap=0.0):
    return brentq(lambda n: mobility(second, n, T, size, gap)
                  / mobility(first, n, T, size, gap) - 1, 1e-4, 0.2)


# Lattice normal modes and static potential from discretized electrostatics.
def gradient_rows(z, first, last, q):
    h = np.diff(z)[first:last]
    count = len(h)
    rows = np.zeros((2 * count + 1, len(z)))
    nodes = np.zeros(count + 1)
    nodes[:-1] += h / 2
    nodes[1:] += h / 2
    for j in range(count):
        rows[j, first + j] = -1 / np.sqrt(h[j])
        rows[j, first + j + 1] = 1 / np.sqrt(h[j])
    for j in range(count + 1):
        rows[count + j, first + j] = q * np.sqrt(nodes[j])
    return rows[:, 1:-1]


def check_lattice(oxide, q, gap):
    static, electronic, transverse = oxide
    cells, gap_cells = 140, (10 if gap > 0 else 0)
    z = np.linspace(-8 / q, 0, cells + 1)
    if gap > 0:
        z = np.r_[z, np.linspace(0, gap, gap_cells + 1)[1:]]
    z = np.r_[z, gap + np.linspace(0, 8 / q, cells + 1)[1:]]
    ions = gradient_rows(z, 0, cells, q)
    vacuum = gradient_rows(z, cells, len(z) - 1, q)
    sheet = cells + gap_cells - 1

    def inverse(eps):
        a = eps * ions.T @ ions + vacuum.T @ vacuum
        a[sheet, sheet] += 2 * R0 * q**2
        a[sheet, sheet] += 2 * COULOMB * float(polarizability(q, ROOM))
        return np.linalg.inv(a)

    k0, kinf, phonon = layered_response(oxide, q, ROOM, gap)
    assert np.isclose(inverse(static)[sheet, sheet], 1 / (2 * q * k0),
                      rtol=2e-3)
    green = inverse(electronic)
    chi = static - electronic
    dynamics = np.eye(len(ions)) + chi * ions @ green @ ions.T
    values, vectors = np.linalg.eigh((dynamics + dynamics.T) / 2)
    projected = np.sqrt(chi) * (green[sheet] @ ions.T) @ vectors
    weights = projected**2 / values
    active = np.argmax(weights)
    assert weights[active] / weights.sum() > 0.999
    assert np.isclose(transverse * np.sqrt(values[active]), phonon, rtol=2e-3)
    assert np.isclose(weights[active], (1 / kinf - 1 / k0) / (2 * q),
                      rtol=5e-3)


check_lattice(HIGH, 0.8, 0.0)
check_lattice(HIGH, 0.8, 0.3)
check_lattice(LOW, 0.4, 0.0)

# Carrier response from its momentum-space definition.
step = 7.0 / 400
axis = -3.5 + step * (np.arange(400) + 0.5)
kx, ky = np.meshgrid(axis, axis, indexing="ij")
for q_test in (0.3, 0.8, 1.5):
    minus = H2M * ((kx - q_test / 2)**2 + ky**2) / 2
    plus = H2M * ((kx + q_test / 2)**2 + ky**2) / 2
    direct = DEGENERACY * step**2 / (4 * np.pi**2) * np.sum(
        (fermi(minus, ROOM) - fermi(plus, ROOM)) / (plus - minus))
    assert np.isclose(direct, float(polarizability(q_test, ROOM)), rtol=2e-4)

# Elastic transport from energy-dependent relaxation times.
energies, energy_weights = gauss(0, chemical_potential(ROOM)
                                 + 28 * KB * ROOM, 120)
angles, angle_weights = gauss(0, np.pi, 80)
for oxide in (LOW, HIGH):
    q_elastic = 2 * np.sqrt(2 * energies / H2M)[:, None] * np.sin(angles / 2)
    potential = COULOMB / (q_elastic
                           * layered_response(oxide, q_elastic, ROOM)[0])
    rate = CLEAN / (np.pi * HBAR * H2M) * np.sum(
        angle_weights * potential**2 * (1 - np.cos(angles)), axis=1)
    f = fermi(energies, ROOM)
    exact = np.sum(energy_weights * DOS * energies * f * (1 - f)
                   / (KB * ROOM) / rate) / DENSITY * H2M / HBAR**2 * 1e-14
    expanded = invert_mobility(CLEAN * channels(oxide)[0], ROOM)
    assert np.isclose(expanded, exact, rtol=0.01)

# Phonon friction from absorption minus emission in a drifted distribution.
q, wq, k_half, wk_half = transport_grid(ROOM)
k_normal = np.r_[-k_half[::-1], k_half]
wk = np.r_[wk_half[::-1], wk_half]
drift = 0.003
for oxide in (LOW, HIGH):
    coupling, phonon = phonon_coupling(oxide, q, ROOM)
    quanta = (1 / np.expm1(phonon / (KB * ROOM)))[:, None]
    along = (phonon / (H2M * q) - q / 2)[:, None]
    energy = H2M * (along**2 + k_normal**2) / 2
    force = 0.0
    for angle in 2 * np.pi * (np.arange(24) + 0.5) / 24:
        dot = along * np.cos(angle) - k_normal * np.sin(angle)
        shift = H2M * drift**2 / 2
        f_initial = fermi(energy - H2M * drift * dot + shift, ROOM)
        f_final = fermi(energy + phonon[:, None] - H2M * drift
                        * (dot + q[:, None] * np.cos(angle)) + shift, ROOM)
        net = quanta * f_initial * (1 - f_final)
        net -= (quanta + 1) * f_final * (1 - f_initial)
        force += (2 * np.pi / 24) * np.sum(
            (wq * q * coupling * np.cos(angle))[:, None] * wk * net)
    force *= DEGENERACY * 2 * np.pi / (16 * np.pi**4 * H2M)
    velocity = H2M * drift / HBAR
    assert np.isclose(-force / velocity, channels(oxide)[1][0, 0], rtol=0.003)


def classical_phonon_friction(oxide):
    k0, kinf, _ = layered_response(oxide, q, ROOM)
    strength = KB * ROOM * COULOMB / (2 * q) * (1 / kinf - 1 / k0)
    return collision_matrix(strength, 0 * q, ROOM)[0, 0]


soft = (HIGH[0], HIGH[1], 1e-4)
assert np.isclose(channels(soft)[1][0, 0], classical_phonon_friction(soft),
                  rtol=0.005)

# Physical conclusions, including a control without moving ions.
assert mobility(HIGH, CLEAN) < mobility(LOW, CLEAN)
assert mobility(HIGH, DIRTY) > mobility(LOW, DIRTY)
scan = np.array([5., 7., 10., 15., 22., 40., 80.])
ionic_scan = np.array([mobility((e, 5.0, 0.012), MIDDLE) for e in scan])
electronic_scan = np.array([mobility((e, e, 0.012), MIDDLE) for e in scan])
assert 0 < np.argmax(ionic_scan) < len(scan) - 1
assert np.all(np.diff(electronic_scan) > 0)
cross_room, cross_cold = crossover(LOW, HIGH), crossover(LOW, HIGH, COLD)
assert cross_cold < cross_room
for oxide in OXIDES.values():
    for impurities in (CLEAN, DIRTY):
        assert np.isclose(mobility(oxide, impurities, size=4),
                          mobility(oxide, impurities), rtol=0.02)

q_rep = np.sqrt(2) * KF
k0_rep, kinf_rep, _ = layered_response(HIGH, q_rep, ROOM)
w0_rep, winf_rep = COULOMB / (q_rep * np.array([k0_rep, kinf_rep]))
break_even = KB * ROOM / (w0_rep + winf_rep)
frozen = (HIGH[1], HIGH[1], HIGH[2])
break_even_full = crossover(frozen, HIGH, size=1)
# One representative q replaces an average over q, hence the wide tolerance.
assert np.isclose(break_even, break_even_full, rtol=0.25)


def born_ratio(oxide):
    """Transport cross-section ratio using first-order phase shifts."""
    theta = 2 * np.pi * (np.arange(128) + 0.5) / 128
    transfer = 2 * KF * np.sin(theta / 2)
    w = COULOMB / (transfer * layered_response(oxide, transfer, ROOM)[0])
    phase = np.array([np.mean(w * np.cos(j * theta))
                      for j in range(20)]) / (2 * H2M)
    change = np.diff(phase)
    return np.sum(np.sin(change)**2) / np.sum(change**2)


print(f"Channel: mass {MASS:.2f} m0, degeneracy {DEGENERACY}, r0 {R0:.1f} nm")
print(f"Carriers {DENSITY*1e14:.1e} /cm2; T {ROOM:.0f} K; "
      f"kT {KB*ROOM*1e3:.2f} meV")
print(f"Fermi energy at T=0: {FERMI_ENERGY*1e3:.1f} meV; "
      f"ratio to kT {FERMI_ENERGY/(KB*ROOM):.2f}")
print(f"kF {KF:.3f} /nm; representative q {q_rep:.3f} /nm")
print(f"e2/(2 eps0) {COULOMB:.3f} eV nm; hbar2/m {H2M:.4f} eV nm2")
print(f"Polarizability at q: {float(polarizability(q_rep, ROOM)):.3f} "
      "/(eV nm2)")
for name, oxide in OXIDES.items():
    k0, kinf, phonon = layered_response(oxide, q_rep, ROOM)
    print(f"{name}: eps static {oxide[0]:.1f}, electronic {oxide[1]:.1f}, "
          f"TO {oxide[2]*1e3:.0f} meV")
    print(f"  K0 {k0:.2f}, Kinf {kinf:.2f}, mode {phonon*1e3:.1f} meV")
    print(f"  W0 {COULOMB/(q_rep*k0):.3f}, "
          f"Winf {COULOMB/(q_rep*kinf):.3f} eV nm2")
    impurity, remote = channels(oxide)
    print(f"  Drift-only mobility: impurities at 1e12/cm2 "
          f"{invert_mobility(0.01*impurity, ROOM, 1):.0f}, "
          f"phonons {invert_mobility(remote, ROOM, 1):.0f} cm2/Vs")
    ratio = remote[0, 0] / classical_phonon_friction(oxide)
    print(f"  Phonon friction / classical value: {ratio:.3f}")
for label, impurities in (("Clean", CLEAN), ("Dirty", DIRTY)):
    print(f"{label}: impurity density {impurities*1e14:.1e} /cm2")
    for name, oxide in OXIDES.items():
        print(f"  {name}: full {mobility(oxide, impurities):.1f}, "
              f"drift-only {mobility(oxide, impurities, size=1):.1f} cm2/Vs")
print(f"SiO2/HfO2-like crossover, {ROOM:.0f} K: "
      f"full {cross_room*1e14:.2e}, "
      f"drift {crossover(LOW, HIGH, size=1)*1e14:.2e} /cm2")
print(f"Same crossover, {COLD:.0f} K: {cross_cold*1e14:.2e} /cm2")
print(f"Live/frozen-ion break-even: estimate {break_even*1e14:.2e}, "
      f"drift {break_even_full*1e14:.2e} /cm2")
w_opt = KB * ROOM / (2 * MIDDLE)
eps_opt = HIGH[1] + 2 * (COULOMB / (q_rep * w_opt) - kinf_rep)
print(f"Scan at {MIDDLE*1e14:.1e} /cm2: classical optimum W0 "
      f"{w_opt:.3f} eV nm2, eps {eps_opt:.1f}")
for e, ionic, electronic in zip(scan, ionic_scan, electronic_scan):
    print(f"  eps {e:.0f}: ionic {ionic:.1f}, "
          f"all-electronic {electronic:.1f} cm2/Vs")
print("Neglected effects (SiO2-like, HfO2-like):")
for label, impurities in (("clean", CLEAN), ("dirty", DIRTY)):
    gap_values = [mobility(o, impurities, gap=0.3) for o in (LOW, HIGH)]
    bare_values = [mobility(o, impurities, screen=0.0) for o in (LOW, HIGH)]
    kfl = [2 * FERMI_ENERGY * mobility(o, impurities) * 1e14 * HBAR / H2M
           for o in (LOW, HIGH)]
    print(f"  {label}, 0.3 nm gap: {gap_values[0]:.1f}, "
          f"{gap_values[1]:.1f} cm2/Vs")
    print(f"  {label}, unscreened phonons: {bare_values[0]:.1f}, "
          f"{bare_values[1]:.1f} cm2/Vs")
    print(f"  {label}, kF times mean free path: {kfl[0]:.2f}, {kfl[1]:.2f}")
print(f"  Crossover with gap: {crossover(LOW, HIGH, gap=0.3)*1e14:.2e} /cm2")
stiff = (HIGH[0], HIGH[1], 2 * HIGH[2])
print(f"  HfO2-like, TO energy doubled, clean: "
      f"{mobility(stiff, CLEAN):.1f} cm2/Vs")
intrinsic = 500.0
with_intrinsic = [1 / (1 / mobility(o, CLEAN) + 1 / intrinsic)
                  for o in (LOW, HIGH)]
print(f"  Clean + intrinsic {intrinsic:.0f}: {with_intrinsic[0]:.1f}, "
      f"{with_intrinsic[1]:.1f} cm2/Vs")
print(f"  First-order phase-shift/Born impurity friction (charge sign ignored): {born_ratio(LOW):.2f}, "
      f"{born_ratio(HIGH):.2f}")
speed_ratio = [layered_response(o, q_rep, ROOM)[2] / (H2M * KF * q_rep)
               for o in (LOW, HIGH)]
print(f"  Phonon frequency/(q vF): {speed_ratio[0]:.3f}, "
      f"{speed_ratio[1]:.3f}")
fields = [DENSITY * 1e18 * const.e / (const.epsilon_0 * o[0]) / 1e8
          for o in (LOW, HIGH)]
print(f"  Oxide field: {fields[0]:.2f}, {fields[1]:.2f} MV/cm")
print(f"  Gate-metal factor exp(-2qt), t=10 nm: {np.exp(-20*q_rep):.1e}")
print("every check passed")
```

Output:

```
Channel: mass 0.20 m0, degeneracy 2, r0 3.0 nm
Carriers 5.0e+12 /cm2; T 300 K; kT 25.85 meV
Fermi energy at T=0: 59.8 meV; ratio to kT 2.31
kF 0.560 /nm; representative q 0.793 /nm
e2/(2 eps0) 9.048 eV nm; hbar2/m 0.3810 eV nm2
Polarizability at q: 0.671 /(eV nm2)
SiO2-like: eps static 4.0, electronic 2.5, TO 60 meV
  K0 12.53, Kinf 11.78, mode 61.9 meV
  W0 0.911, Winf 0.969 eV nm2
  Drift-only mobility: impurities at 1e12/cm2 336, phonons 2377 cm2/Vs
  Phonon friction / classical value: 0.605
Al2O3-like: eps static 10.0, electronic 3.0, TO 50 meV
  K0 15.53, Kinf 12.03, mode 56.8 meV
  W0 0.735, Winf 0.949 eV nm2
  Drift-only mobility: impurities at 1e12/cm2 536, phonons 630 cm2/Vs
  Phonon friction / classical value: 0.645
HfO2-like: eps static 22.0, electronic 5.0, TO 12 meV
  K0 21.53, Kinf 13.03, mode 15.4 meV
  W0 0.530, Winf 0.876 eV nm2
  Drift-only mobility: impurities at 1e12/cm2 1054, phonons 274 cm2/Vs
  Phonon friction / classical value: 0.967
Clean: impurity density 5.0e+11 /cm2
  SiO2-like: full 530.1, drift-only 524.3 cm2/Vs
  Al2O3-like: full 407.7, drift-only 396.7 cm2/Vs
  HfO2-like: full 243.2, drift-only 242.1 cm2/Vs
Dirty: impurity density 3.0e+12 /cm2
  SiO2-like: full 111.6, drift-only 107.1 cm2/Vs
  Al2O3-like: full 142.5, drift-only 139.2 cm2/Vs
  HfO2-like: full 158.3, drift-only 153.8 cm2/Vs
SiO2/HfO2-like crossover, 300 K: full 1.64e+12, drift 1.60e+12 /cm2
Same crossover, 100 K: 4.84e+11 /cm2
Live/frozen-ion break-even: estimate 1.84e+12, drift 2.06e+12 /cm2
Scan at 2.0e+12 /cm2: classical optimum W0 0.646 eV nm2, eps 14.3
  eps 5: ionic 194.9, all-electronic 194.9 cm2/Vs
  eps 7: ionic 197.3, all-electronic 231.2 cm2/Vs
  eps 10: ionic 197.1, all-electronic 290.9 cm2/Vs
  eps 15: ionic 192.2, all-electronic 404.7 cm2/Vs
  eps 22: ionic 183.6, all-electronic 593.3 cm2/Vs
  eps 40: ionic 166.8, all-electronic 1232.5 cm2/Vs
  eps 80: ionic 151.6, all-electronic 3430.4 cm2/Vs
Neglected effects (SiO2-like, HfO2-like):
  clean, 0.3 nm gap: 539.0, 513.4 cm2/Vs
  clean, unscreened phonons: 299.0, 93.0 cm2/Vs
  clean, kF times mean free path: 10.96, 5.03
  dirty, 0.3 nm gap: 94.9, 101.6 cm2/Vs
  dirty, unscreened phonons: 92.5, 77.6 cm2/Vs
  dirty, kF times mean free path: 2.31, 3.27
  Crossover with gap: 7.92e+11 /cm2
  HfO2-like, TO energy doubled, clean: 264.7 cm2/Vs
  Clean + intrinsic 500: 257.3, 163.6 cm2/Vs
  First-order phase-shift/Born impurity friction (charge sign ignored): 0.65, 0.88
  Phonon frequency/(q vF): 0.366, 0.091
  Oxide field: 2.26, 0.41 MV/cm
  Gate-metal factor exp(-2qt), t=10 nm: 1.3e-07
every check passed
```
